Vapour pressure needed to sublime an etch product in one second

**Problem**

In thermal atomic layer etching, a surface reaction turns the outermost part of a film into a volatile product, which must then leave as vapour. Take a surface at T = 500 K, a product of molecular mass m = 100 u, and a dose of N = 10¹⁵ molecules per cm² to be removed in t = 1 s.

(a) Derive the equilibrium vapour pressure P that the product must have if it sublimes into perfect vacuum, and evaluate it.

(b) How does the answer change if a fraction of arriving molecules fails to stick, or if the product is a single layer that runs empty?

(c) How does it change if molecules return to the surface, because of a purge gas or because of a finite pump?

(d) How strongly does the temperature matter?

**Solution**

**(a) Sublimation into vacuum**

The pressure P is a property of the product at the surface temperature: it is the pressure of the vapour that would coexist with it in a closed box. It is not the pressure in the reactor.

Consider first that closed box. The vapour is treated as an ideal gas of number density n. The velocity component v_z towards the surface has the Maxwell distribution

f(v_z) = √(m/(2πkT)) exp(−m v_z²/(2kT)).

Molecules with v_z > 0 reach the surface, and each contributes to the flux in proportion to v_z. The number striking unit area per unit time is therefore

n ∫₀^∞ v_z f(v_z) dv_z = n √(m/(2πkT)) · (kT/m) = n √(kT/(2πm)).

With the mean speed v̄ = √(8kT/(πm)), this is n v̄/4. The ideal-gas law n = P/(kT) turns it into

striking flux = (P/(kT)) √(kT/(2πm)) = P/Z, with Z = √(2πmkT).

Let a fraction α of the striking molecules stick, the rest being reflected. In equilibrium, sublimation replaces those that stick, so the surface emits αP/Z. Now remove the vapour. If the surface keeps its temperature and composition, its emission is unchanged, and the flux into vacuum is

J = αP/Z, so P = JZ/α.

This is the Hertz-Knudsen equation for zero return flux.

The balance can also be seen from the solid side in a simple model: classical particles in a well of depth h, with no extra barrier at the exit. The Boltzmann factor makes the density in the well n exp(h/(kT)). A particle escapes if m v_z²/2 > h, and integrating v_z f(v_z) above that threshold gives √(kT/(2πm)) exp(−h/(kT)). The two exponentials cancel in the product, leaving n √(kT/(2πm)), the striking flux found above. The model has α = 1 only if every arriving molecule gives up its excess energy to the solid before it can leave again. Otherwise part of this outgoing flux consists of reflected molecules, and α is smaller.

For the numbers, the flux in SI units is J = 10¹⁹ m⁻² s⁻¹, because 1 m² contains 10⁴ cm². With m = 1.6605 × 10⁻²⁵ kg and kT = 6.903 × 10⁻²¹ J,

Z = √(2π × 1.6605 × 10⁻²⁵ × 6.903 × 10⁻²¹) = 8.487 × 10⁻²³ kg m/s.

For α = 1,

P₀ = JZ = 10¹⁹ × 8.487 × 10⁻²³ = 8.5 × 10⁻⁴ Pa = 6.4 × 10⁻⁶ Torr.

Rounded to a power of ten this is 0.001 Pa; the computed value lies 15 % below that round figure. As a check, a gas at P₀ has n = 1.229 × 10¹¹ cm⁻³ and v̄ = 3.254 × 10⁴ cm/s, so n v̄/4 = 1.00 × 10¹⁵ cm⁻² s⁻¹, as required.

The result scales as J√(mT). Doubling the mass raises the required pressure by √2, while doubling the dose to be removed in the same time doubles it. Since α cannot exceed 1 and returning molecules reduce the net flux, P₀ is a lower limit within this model for the stated J, m and T.

**(b) Imperfect sticking and an emptying layer**

For α = 0.1 the required pressure is P₀/0.1 = 6.4 × 10⁻⁵ Torr. The same coefficient governs sticking and emission, so a surface that rejects arriving molecules is also a slow emitter.

Part (a) assumed constant emission during the whole second. That suits a product thick enough to keep presenting the same surface. Suppose instead that the dose is a single layer and that emission is proportional to the fraction θ still covered. A dose of 10¹⁵ cm⁻² is about one plane of metal sites in the film; free molecules 0.60 nm across, as in part (c), would close-pack at only 3.2 × 10¹⁴ cm⁻². With α = 1 and no return,

N dθ/dt = −θP/Z, so θ = exp(−Pt/(NZ)).

Complete removal would take infinite time in this model, so a target is needed. For 99 % removal θ = 0.01, and taking logarithms gives

P = (NZ/t) ln 100 = 4.61 P₀ = 2.9 × 10⁻⁵ Torr.

**(c) Molecules that return**

Let P_s be the partial pressure of product vapour just above the surface. If the returning molecules are close to a Maxwell distribution at T, a flux αP_s/Z condenses, and the net flux is

J = α(P − P_s)/Z, so P = JZ/α + P_s.

The surroundings determine P_s.

*Purge gas.* Let the vapour diffuse through a stagnant layer of thickness L, beyond which the flow is assumed fast enough to keep the vapour density near zero. The density then falls from P_s/(kT) to zero across the layer, so

J = D P_s/(kTL), so P_s = J kTL/D.

The diffusion coefficient D follows from the drag on a vapour molecule drifting at a small speed w through purge gas of density n_g. Treat the molecules as hard spheres whose centres are a distance σ apart at contact, with reduced mass μ. Hard spheres scatter isotropically in the centre-of-mass frame, so a collision at relative speed g removes on average the momentum μg along the relative motion. Collisions occur at the rate n_g πσ² g. The drag force is thus

F = n_g πσ² μ ⟨g g_z⟩.

Assume that the drifting molecules keep a Maxwell distribution, merely shifted by w. This is an approximation, but a good one here. To first order in w, the drift then multiplies the Maxwell distribution of g by 1 + μw g_z/(kT). The undrifted part averages to zero by symmetry, and g_z² may be replaced by g²/3:

⟨g g_z⟩ = (μw/(3kT)) ⟨g³⟩ = (4/3) w ⟨g⟩,

because ⟨g³⟩ = (4kT/μ)⟨g⟩ for a Maxwell distribution. Inserting ⟨g⟩ = √(8kT/(πμ)) gives

F = (8/3) n_g σ² √(2πμkT) w.

The Einstein relation D = kT/(F/w) then yields

D = (3/(8 n_g σ²)) √(kT/(2πμ)).

For N₂ at 1 Torr and 500 K, n_g = 1.93 × 10¹⁶ cm⁻³. Molecular diameters of 0.37 nm for N₂ and 0.60 nm for the product give σ = 0.485 nm, and masses of 28 u and 100 u give μ = 21.87 u. The result is D = 144 cm²/s.

Since kT/Z = v̄/4, the pressure for α = 1 can be written

P/P₀ = 1 + v̄L/(4D).

For L = 1 cm the second term is 3.254 × 10⁴ × 1/(4 × 143.6) = 56.7. The required pressure is 58 P₀, or 3.7 × 10⁻⁴ Torr. Most molecules that leave the surface are scattered back to it and must be emitted again.

This sum of a surface term and a diffusion term was tested with a random walk having isotropic scattering and mean free path λ, for which D = v̄λ/3 and P/P₀ = 1/α + 3L/(4λ). For L/λ = 10 with α = 1 and 0.3, and for L/λ = 30 with α = 1, the largest deviation from the formula was 0.8 % of the predicted pressure, comparable with the sampling error of the walk, about 1 %.

*Finite pump.* Now omit the purge gas. A wafer of area A releases JA molecules per second into a well-mixed chamber with inert walls at 500 K. A pump of speed S removes S P_s/(kT) molecules per second. In the steady state these rates are equal, so

P_s = J kTA/S, and for α = 1, P/P₀ = 1 + v̄A/(4S).

A wafer 300 mm across has A = 707 cm². With S = 100 litre/s, P_s = 3.66 × 10⁻⁴ Torr and the required pressure is again about 3.7 × 10⁻⁴ Torr, or 58 P₀. The agreement with the purge case comes from the chosen values, which make A/S nearly equal to L/D. In this formula the vacuum result is recovered for S much larger than Av̄/4, which is about 5750 litre/s here. Such a speed would need a pump opening larger than the wafer, and the chamber would then no longer be well mixed, so in that range the formula shows only the trend.

If a 10 litre chamber starts empty, the return flux is at first absent. At this P, the first second then removes 1.098 times the intended dose. The excess is mainly vapour stored in the chamber, which amounts to V/(St) = 0.10 of the dose for chamber volume V.

The mean free path in the vapour is kT/(√2 πd²P_s) for molecular diameter d. At the chamber pressure it is about 9 cm, comparable with the size of the chamber, so molecules collide with one another as well as with the walls. At pressure P₀ it would be about 5 m, and collisions within the vapour would matter little.

**Cases compared**

All rows have T = 500 K, m = 100 u and t = 1 s. Except in the second row, N = 10¹⁵ cm⁻²; except in the third, α = 1.

| Case | Required P (Torr) | P/P₀ |
|---|---:|---:|
| Vacuum, constant emission | 6.4 × 10⁻⁶ | 1 |
| Smaller dose, 0.05 nm of film | 1.3 × 10⁻⁶ | 0.2 |
| α = 0.1 | 6.4 × 10⁻⁵ | 10 |
| Single layer, 99 % removed | 2.9 × 10⁻⁵ | 4.6 |
| N₂ purge, 1 Torr, 1 cm layer | 3.7 × 10⁻⁴ | 58 |
| Pump, 100 litre/s, no purge | 3.7 × 10⁻⁴ | 58 |

**(d) Temperature**

For sublimation into vacuum, the required pressure varies as √T at fixed flux, so raising T from 500 K to 510 K increases it by 1 %. The vapour pressure that the product actually has changes much faster. For an ideal vapour, negligible solid volume and a constant sublimation enthalpy h per molecule, the Clausius-Clapeyron equation is d ln P/dT = h/(kT²). Integration gives

P(T₂)/P(T₁) = exp[(h/k)(1/T₁ − 1/T₂)].

For h = 1 eV the same 10 K raises the available pressure by a factor of 1.58. This h is a round value on the low side. With a standard sublimation entropy near 150 J/(mol K), as for I₂ or HgCl₂, h = 1 eV gives a vapour pressure of about 4 Torr at 500 K, far above the pressures required here. With that entropy, a product that only just reaches P₀ to 58 P₀ has h of about 1.6 to 1.4 eV, and the same 10 K then changes its vapour pressure by a factor of about 2. An error in surface temperature therefore matters chiefly through the volatility of the product.

Cooling by sublimation is small here. Removing 10¹⁵ molecules per cm² at 1 eV each takes 0.16 mJ/cm². A wafer with an assumed heat capacity of 0.10 J/(cm² K), receiving no heat meanwhile, cools by 1.6 mK. A standard 300 mm silicon wafer, with about 0.15 J/(cm² K) near 500 K, cools even less.

**Relation to a real etch**

A temperature near 500 K, a purge pressure near 1 Torr and an etch of about 0.05 nm per cycle are rough typical values for thermal atomic layer etching. The dose in the problem is larger than that. In a solid with 4 × 10²² metal atoms per cm³, each leaving in one product molecule, 10¹⁵ molecules per cm² correspond to 0.25 nm. The assumption that a reactor most clearly breaks is the absence of return: for the purge layer or pump chosen here, this raises the required pressure by a factor of about 58. The stagnant thickness depends on the flow, and the 1 cm used here is only an assumed value. The purge estimate also needs a fast flow. A volume flow Q that carries away the product of a whole wafer contains it at density JA/Q, which is small compared with the density drop JL/D across the layer only if Q is much larger than AD/L. For a 300 mm wafer and the values used here, AD/L is about 102 litre/s, whereas 1000 standard cm³ per minute of N₂ is only about 23 litre/s at 1 Torr and 500 K. With so slow a flow the product builds up in the purge gas. Its density there cannot exceed P/(kT), so in the steady state P must be at least JAkT/Q = (v̄A/(4Q)) P₀. This is about 250 P₀, or 1.6 × 10⁻³ Torr, whatever the layer thickness, and well above the factor of 58. In addition, a thin reaction product may be bound to the film more strongly or more weakly than to its own bulk solid, so a tabulated bulk vapour pressure is a screening guide rather than a prediction of the etch rate.

The numerical output below gives the inputs and intermediate values.

Table of computed values

```
MAIN ESTIMATE
temperature: 500 K
molecular mass: 100 u = 1.6605e-25 kg
flux: 1.0e+15 per cm2 s = 1.0e+19 per m2 s
kT: 6.9032e-21 J
sqrt(2 pi m k T): 8.4867e-23 kg m/s
required vapour pressure: 8.487e-04 Pa = 6.366e-06 Torr
mean speed: 325.4 m/s
equilibrium gas density: 1.229e+11 per cm3
flux by quadrature: 1.0000e+15 per cm2 s
THICKNESS
solid density: 4.0e+22 metal atoms per cm3
thickness removed: 0.250 nm
pressure for 0.05 nm in 1 s: 1.27e-06 Torr
LOW EVAPORATION COEFFICIENT AND DEPLETION
alpha 0.1: pressure 6.37e-05 Torr
99 % of one layer: pressure 2.93e-05 Torr
99 % of one layer: factor over floor 4.61
N2 PURGE
purge pressure: 1.0 Torr
stagnant layer: 1.0 cm
N2 mass: 28 u
N2 diameter: 0.37 nm
vapour molecule diameter: 0.60 nm
purge gas density: 1.931e+16 per cm3
reduced mass: 21.87 u
diffusion coefficient: 143.6 cm2/s
required vapour pressure: 3.67e-04 Torr
factor over floor: 57.7
largest random-walk deviation: 0.8 %
FINITE PUMP, NO PURGE
wafer area: 706.9 cm2
pump speed: 100 litre/s
chamber volume: 10 litre
product pressure in chamber: 3.66e-04 Torr
required vapour pressure: 3.72e-04 Torr
factor over floor: 58.5
removed in 1 s from empty start: 1.098 of dose
VAPOUR COLLISIONS
free path at floor pressure: 509 cm
free path at chamber pressure: 8.8 cm
TEMPERATURE AND HEAT
sublimation enthalpy: 1.0 eV per molecule
temperature error: 10 K
available vapour pressure changes by factor 1.576
required vapour pressure changes by factor 1.0100
heat taken: 0.160 mJ/cm2
wafer heat capacity: 0.10 J/(cm2 K)
wafer cooling: 1.60 mK
```
